# Spurious Magnetism and Current Hysteresis in the Biased Hartree-Fock Anderson Model: a program that tests the result

```python
# Unrestricted Hartree-Fock (UHF) for the biased symmetric Anderson model.
# Result under test: magnetic solutions need U > pi*Delta; at the symmetric
# point current hysteresis needs U > 4*pi*Delta/3, and the coexistence window
# runs from V = 2*Delta*sqrt(u-1) up to a fold of the self-consistency equation.
# Symbols: Delta = half-width at half-maximum of the level (energy unit, = 1),
# Gamma_L = Gamma_R = Delta, level at -U/2, lead potentials +V/2 and -V/2,
# zero temperature, hbar = e = 1, u = U/(pi*Delta), v = V/(2*Delta),
# m = n_up - n_down, x = U*m/(2*Delta). Currents are in e*Delta/hbar.
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(4)


def g(x, v):
    return np.arctan(x + v) + np.arctan(x - v)


def dg(x, v):
    return 1 / (1 + (x + v)**2) + 1 / (1 + (x - v)**2)


def h(x, u, v):
    return 0.5 * u * g(x, v)


def current(x, v):
    return (np.arctan(v + x) + np.arctan(v - x)) / np.pi


def positive_roots(u, v):
    xs = np.linspace(1e-6, 1.6 * u, 20001)
    d = h(xs, u, v) - xs
    idx = np.where(d[:-1] * d[1:] < 0)[0]
    return [brentq(lambda x: h(x, u, v) - x, xs[i], xs[i + 1]) for i in idx]


def count_two_spin_solutions(u, v):
    """Count solutions of the two-spin problem without assuming charge one."""
    xs = np.linspace(-1.6 * u - 0.1, 1.6 * u + 0.1, 60000)
    d = h(h(xs, u, v), u, v) - xs
    idx = np.where(d[:-1] * d[1:] < 0)[0]
    assert np.all(np.abs(h(xs[idx], u, v) - xs[idx]) < 1e-2)
    return len(idx)


def inflection(v):
    return math.sqrt(2 * v * math.sqrt(1 + v * v) - 1 - v * v)


def fold_at(v):
    x = brentq(lambda y: g(y, v) - y * dg(y, v), inflection(v), 50 * (1 + v))
    return x, 2 / dg(x, v)


def fold_bias(u):
    return brentq(lambda v: fold_at(v)[1] - u,
                  1 / math.sqrt(3) + 1e-3, math.pi * u / 2)


# Occupation and Meir-Wingreen current from energy integrals.
for x, v in [(0.7, 0.4), (2.1, 1.5), (-1.2, 2.5)]:
    n_quad = sum(0.5 * quad(lambda w: 1 / np.pi / ((w + x)**2 + 1),
                            -np.inf, mu)[0] for mu in (v, -v))
    assert abs(n_quad - 0.5 - g(x, v) / (2 * np.pi)) < 1e-7
    i_left = 0.0
    for level in (-x, x):
        # left-lead formula: Gamma_L * spectral function * (f_L - f_mean)
        i_left += quad(lambda w: 2 / ((w - level)**2 + 1) * 0.5,
                       -v, v)[0] / (2 * np.pi)
    assert abs(i_left - current(x, v)) < 1e-9

# Uniqueness below u = 1 for random gate, bias and coupling asymmetry.
n_grid = np.linspace(-0.0513, 1.0471, 20000)


def general_count(U, level, mus, weights):
    def occ(n):
        return 0.5 + sum(w * np.arctan(mu - level - U * n)
                         for w, mu in zip(weights, mus)) / np.pi
    d = occ(occ(n_grid)) - n_grid
    return int(np.sum(d[:-1] * d[1:] < 0))


for _ in range(100):
    wl = rng.uniform(0, 1)
    U_try = 0.98 * np.pi
    assert general_count(U_try, rng.uniform(-5, 2), rng.uniform(-3, 3, 2),
                         (wl, 1 - wl)) == 1
assert general_count(1.2 * np.pi, -0.6 * np.pi, (0, 0), (0.5, 0.5)) == 3

# Small-moment expansion and the tricritical point by symbolic algebra.
xs_, vs_ = sp.symbols('x v', positive=True)
g_sym = sp.atan(xs_ + vs_) + sp.atan(xs_ - vs_)
lin = sp.diff(g_sym, xs_).subs(xs_, 0)
cub = sp.diff(g_sym, xs_, 3).subs(xs_, 0) / 6
assert sp.simplify(lin - 2 / (1 + vs_**2)) == 0
assert sp.simplify(cub - sp.Rational(2, 3) * (3 * vs_**2 - 1)
                   / (1 + vs_**2)**3) == 0
v_tri = 1 / math.sqrt(3)
u_tri = 1 + v_tri**2
assert abs(float(cub.subs(vs_, v_tri))) < 1e-12

# Continuous onset of the moment below the tricritical interaction.
u_soft, v2 = 1.2, 0.2 - 1e-4
x_soft = positive_roots(u_soft, math.sqrt(v2))[0]
x2_law = 3 * (1 + v2)**2 * (u_soft - 1 - v2) / (u_soft * (1 - 3 * v2))
assert abs(x_soft**2 / x2_law - 1) < 0.01
assert all(count_two_spin_solutions(1.30, v) in (1, 3)
           for v in np.linspace(0.5, 0.6, 41))

# Inflection formula against a direct maximum of the slope.
fine = np.linspace(0, 6, 600001)
assert abs(fine[np.argmax(dg(fine, 2.25))] - inflection(2.25)) < 1e-4

# Phase map: counted solutions against the two analytic boundaries.
counts_seen = set()
for u in (0.9, 1.2, 1.6, 2.5, 12 / np.pi):
    for v in (0.1, 0.5, 0.9, 1.3, 1.8, 2.6, 3.6):
        if v * v < u - 1:
            expected = 3
        elif u > u_tri and v < fold_bias(u):
            expected = 5
        else:
            expected = 1
        found = count_two_spin_solutions(u, v)
        assert found == expected, (u, v, found, expected)
        counts_seen.add(found)
assert counts_seen == {1, 3, 5}
for u in (1.40, 1.6, 2.5):
    assert count_two_spin_solutions(
        u, 0.5 * (math.sqrt(u - 1) + fold_bias(u))) == 5


def fold_large_u(u):
    return np.pi * u / 2 - math.sqrt(2 * u) - 1 / (2 * np.pi)


err = [fold_bias(u) - fold_large_u(u) for u in (400.0, 1600.0)]
assert abs(err[0]) < 0.6 / 20 and 0.4 < err[1] / err[0] < 0.6


# Real-time Hartree-Fock with lead-resolved amplitudes (wide-band leads).
def evolve(U, V, x0, t_end, dt=0.02, nodes=500):
    y, wy = np.polynomial.legendre.leggauss(nodes)
    energies, weights = [], []
    for mu in (V / 2, -V / 2):
        half = 0.5 * (math.atan(mu) + np.pi / 2)
        theta = -np.pi / 2 + half * (y + 1)
        energies.append(np.tan(theta))
        weights.append(half * wy / np.cos(theta)**2 / (2 * np.pi))
    w, wt = np.concatenate(energies), np.concatenate(weights)
    amp = 1 / (w[None, :] - np.array([[-x0], [x0]]) + 1j)
    rotate = np.exp(1j * w * dt)[None, :]
    old, moments = None, []
    for _ in range(int(round(t_end / dt)) + 1):
        n = (np.abs(amp)**2) @ wt
        moments.append(n[0] - n[1])
        lev = U * (n[::-1] - 0.5)
        mid = lev if old is None else 1.5 * lev - 0.5 * old
        old = lev
        steady = 1 / (w[None, :] - mid[:, None] + 1j)
        amp = steady + (amp - steady) * rotate * np.exp(
            (-1 - 1j * mid[:, None]) * dt)
    n = (np.abs(amp)**2) @ wt
    i_left = np.sum(-2 * amp[:, :nodes].imag @ wt[:nodes]) - np.sum(n)
    return np.array(moments), i_left


def feedback(lam, u, v, x):
    logs = sum(np.log((v + s * x)**2 + (1 + lam)**2)
               - np.log((v + s * x)**2 + 1) for s in (1, -1))
    return 0.5 * u * logs / (lam * (lam + 2))


def growth_rate(u, v, x):
    return brentq(lambda lam: feedback(lam, u, v, x) - 1, 1e-6, 50)


U, V = 12.0, 4.5
u, v = U / np.pi, V / 2
x_mid, x_mag = positive_roots(u, v)
lam_c = rng.uniform(0.01, 5, 1000) + 1j * rng.uniform(0.01, 8, 1000)
for x in (0.0, x_mid, x_mag):
    assert np.all(feedback(lam_c, u, v, x).imag < 0)

dt = 0.02
lam_para = growth_rate(u, 1.0, 0.0)
mom, _ = evolve(U, 2.0, 1e-8, 8.0)
lam_para_sim = math.log(mom[400] / mom[250]) / (150 * dt)
assert abs(lam_para_sim / lam_para - 1) < 3e-3
lam_mid = growth_rate(u, v, x_mid)
mom, _ = evolve(U, V, x_mid + 1e-6, 9.0)
dev = mom - 2 * x_mid / U
lam_mid_sim = math.log(dev[450] / dev[300]) / (150 * dt)
assert abs(lam_mid_sim / lam_mid - 1) < 5e-3

mom_low, i_low = evolve(U, V, 0.8 * x_mid, 60.0)
mom_high, i_high = evolve(U, V, 1.2 * x_mid, 60.0)
assert abs(mom_low[-1]) < 1e-4
assert abs(mom_high[-1] - 2 * x_mag / U) < 1e-4
assert abs(i_low - current(0, v)) < 1e-4
assert abs(i_high - current(x_mag, v)) < 1e-4


# Bias sweep by self-consistency iteration, not by evolution in time: each
# voltage starts from the previous solution, or from x = 1e-6 if that is larger.
def sweep(voltages, x):
    out = []
    for bias in voltages:
        b, x = bias / 2, max(x, 1e-6)
        for _ in range(20000):
            new = 0.5 * u * (math.atan(x + b) + math.atan(x - b))
            done = abs(new - x) < 1e-12
            x = new
            if done:
                break
        out.append(x)
    return np.array(out)


volts = np.arange(0, 401) * 0.02
up = sweep(volts, 5.0)
down = sweep(volts[::-1], 0.0)
V_jump_up = volts[np.argmax(up < 0.1)]
V_jump_down = volts[::-1][np.argmax(down > 0.1)]
V_low, V_fold = 2 * math.sqrt(u - 1), 2 * fold_bias(u)
assert abs(V_jump_up - V_fold) < 0.05 and abs(V_jump_down - V_low) < 0.05

# Zero-bias conductance of the magnetic solution.
x_zero = positive_roots(u, 0.0)[0]
small = 1e-3
x_small = positive_roots(u, small / 2)[0]
g_diff = np.pi * current(x_small, small / 2) / small
assert abs(g_diff - 1 / (1 + x_zero**2)) < 1e-5


# Exact dot plus one bath orbital: order is dot up, dot down, bath up, bath down.
def annihilator(j):
    out = np.eye(1)
    for k in range(4):
        site = (np.diag([1.0, -1.0]) if k < j else
                np.array([[0.0, 1.0], [0.0, 0.0]]) if k == j else np.eye(2))
        out = np.kron(out, site)
    return out


c = [annihilator(j) for j in range(4)]
num = [a.T @ a for a in c]
two = np.where(np.isclose(np.diag(sum(num)), 2))[0]


def exact_pair(Ud, t, bath):
    ham = -Ud / 2 * (num[0] + num[1]) + Ud * num[0] @ num[1]
    ham = ham + bath * (num[2] + num[3])
    for s in (0, 1):
        ham = ham + t * (c[s].T @ c[s + 2] + c[s + 2].T @ c[s])
    return np.linalg.eigh(ham[np.ix_(two, two)])


for bath in (0.0, 1.5):
    t_small = 0.05
    e, _ = exact_pair(U, t_small, bath)
    amp_law = t_small**2 * (1 / (U / 2 + bath) + 1 / (U / 2 - bath))
    assert abs((e[1] - e[0]) / 2 / amp_law - 1) < 2e-3
    assert abs(e[3] - e[1]) < 1e-10
e, vec = exact_pair(12.0, 1.0, 0.0)
spin = (num[0] - num[1])[np.ix_(two, two)]
m_exact = vec[:, 0] @ spin @ vec[:, 0]
m2_exact = vec[:, 0] @ spin @ spin @ vec[:, 0]
assert e[1] - e[0] > 0.1 and abs(m_exact) < 1e-10
n_pair = np.array([0.9, 0.1])
for _ in range(500):
    n_pair = np.array([np.linalg.eigh(np.array(
        [[12.0 * (n_pair[1 - s] - 0.5), 1.0], [1.0, 0.0]]))[1][0, 0]**2
        for s in (0, 1)])
m_uhf_pair = n_pair[0] - n_pair[1]
assert abs(m_uhf_pair - math.sqrt(1 - 16 / 144)) < 1e-8

# Bias-driven spin-flip rate: integral against a sum over discrete lead levels.
flip = quad(lambda w: (U / (U**2 / 4 - w * w))**2, -V / 2, V / 2)[0] / (2 * np.pi)
flip_lead = 8 * V / (np.pi * U**2)
de = 0.005
filled = np.arange(-4, V / 2 - de / 2, de) + de / 2
empty = np.arange(-V / 2, 4 - de / 2, de) + de / 2
gap = filled[:, None] - empty[None, :]
mean = 0.5 * (filled[:, None] + empty[None, :])
amp2 = (de / (2 * np.pi) * U / (U**2 / 4 - mean**2))**2
prob = [np.sum(amp2 * (t * np.sinc(gap * t / (2 * np.pi)))**2)
        for t in (100.0, 200.0)]
flip_sum = (prob[1] - prob[0]) / 100
assert abs(flip_sum / flip - 1) < 0.02

# Output. D stands for Delta.
hartree = const.physical_constants['Hartree energy'][0]
delta_h = 1e-4
mv = delta_h * hartree / const.e * 1e3
na = const.e * delta_h * hartree / const.hbar * 1e9
print(f"magnetic threshold at V=0: U = {math.pi:.5f} D")
print(f"tricritical point: U = {np.pi*u_tri:.5f} D, V = {2*v_tri:.5f} D")
print(f"U=1.2 pi D: moment vanishes continuously at V = {2*math.sqrt(0.2):.4f} D")
print("coexistence window: U/D, lower V/D, upper V/D, large-U upper V/D")
for Ut in (4.5, 5.0, 6.0, 8.0, 12.0, 20.0):
    ut = Ut / np.pi
    print(f"  {Ut:5.1f} {2*math.sqrt(ut-1):8.4f} {2*fold_bias(ut):8.4f}"
          f" {2*fold_large_u(ut):8.4f}")
print(f"worked example: U = {U:.1f} D, u = {u:.4f}")
print(f"self-consistency sweep up, jump at V = {V_jump_up:.2f} D (step 0.02 D)")
print(f"self-consistency sweep down, jump at V = {V_jump_down:.2f} D (step 0.02 D)")
print("V/D, nonmagnetic I, magnetic I (e D/hbar), m, nonmagnetic stable?")
for Vt in (1.0, 2.0, 3.0, 4.0, 4.5, 5.0, 6.0, 7.0):
    r = positive_roots(u, Vt / 2)
    stable = 'yes' if u < 1 + Vt**2 / 4 else 'no'
    i0 = current(0, Vt / 2)
    if r:
        i1 = current(r[-1], Vt / 2)
        assert i1 < i0
        print(f"  {Vt:.1f} {i0:.4f} {i1:.4f} {2*r[-1]/U:.4f} {stable}")
    else:
        print(f"  {Vt:.1f} {i0:.4f} none none {stable}")
print(f"V=4.5 D roots: x_middle = {x_mid:.4f}, x_magnetic = {x_mag:.4f}")
print(f"slopes h' at 0, middle, magnetic: {u/2*dg(0,v):.4f}"
      f" {u/2*dg(x_mid,v):.4f} {u/2*dg(x_mag,v):.4f}")
print(f"time evolution from 0.8 x_middle: m = {abs(mom_low[-1]):.4f},"
      f" I = {i_low:.4f} e D/hbar")
print(f"time evolution from 1.2 x_middle: m = {mom_high[-1]:.4f},"
      f" I = {i_high:.4f} e D/hbar")
print(f"current ratio of the branches at V=4.5 D: {i_low/i_high:.2f}")
print(f"growth rate at V=2 D, x=0: formula {lam_para:.4f},"
      f" simulation {lam_para_sim:.4f} D/hbar")
print(f"growth rate at V=4.5 D, middle root: formula {lam_mid:.4f},"
      f" simulation {lam_mid_sim:.4f} D/hbar")
print(f"V=0 magnetic solution: x = {x_zero:.4f}, m = {2*x_zero/U:.4f}")
print(f"V=0 UHF conductance: {1/(1+x_zero**2):.4f} (2e^2/h)")
print("dot plus one bath orbital, U = 12 t, two electrons:")
print(f"  exact <m> = {abs(m_exact):.4f}, exact <m^2> = {m2_exact:.4f},"
      f" UHF m = {m_uhf_pair:.4f}")
print(f"  exact singlet-triplet gap = {e[1]-e[0]:.4f} t")
print(f"spin-flip rate W at V=4.5 D: integral {flip:.4f},"
      f" level sum {flip_sum:.4f} D/hbar")
print(f"  small-bias form of W: {flip_lead:.4f} D/hbar")
print(f"  moment relaxation time 1/(2W) = {1/(2*flip):.2f} hbar/D")
print(f"conversion for D = {delta_h:.0e} hartree:")
print(f"  window for U=12 D: {V_low*mv:.3f} to {V_fold*mv:.3f} mV")
print(f"  currents at V=4.5 D: {i_low*na:.1f} and {i_high*na:.1f} nA")
print("all good")
```

Printed output:

```
magnetic threshold at V=0: U = 3.14159 D
tricritical point: U = 4.18879 D, V = 1.15470 D
U=1.2 pi D: moment vanishes continuously at V = 0.8944 D
coexistence window: U/D, lower V/D, upper V/D, large-U upper V/D
    4.5   1.3151   1.3293   0.7966
    5.0   1.5382   1.6215   1.1134
    6.0   1.9077   2.2405   1.7729
    8.0   2.4872   3.5779   3.1682
   12.0   3.3584   6.4934   6.1538
   20.0   4.6330  12.8126  12.5452
worked example: U = 12.0 D, u = 3.8197
self-consistency sweep up, jump at V = 6.50 D (step 0.02 D)
self-consistency sweep down, jump at V = 3.34 D (step 0.02 D)
V/D, nonmagnetic I, magnetic I (e D/hbar), m, nonmagnetic stable?
  1.0 0.2952 0.0111 0.8798 no
  2.0 0.5000 0.0230 0.8761 no
  3.0 0.6257 0.0366 0.8693 no
  4.0 0.7048 0.0537 0.8578 yes
  4.5 0.7338 0.0645 0.8494 yes
  5.0 0.7578 0.0778 0.8381 yes
  6.0 0.7952 0.1225 0.7961 yes
  7.0 0.8228 none none yes
V=4.5 D roots: x_middle = 1.8933, x_magnetic = 5.0964
slopes h' at 0, middle, magnetic: 0.6301 1.7994 0.2446
time evolution from 0.8 x_middle: m = 0.0000, I = 0.7338 e D/hbar
time evolution from 1.2 x_middle: m = 0.8494, I = 0.0645 e D/hbar
current ratio of the branches at V=4.5 D: 11.38
growth rate at V=2 D, x=0: formula 1.3463, simulation 1.3458 D/hbar
growth rate at V=4.5 D, middle root: formula 0.8554, simulation 0.8553 D/hbar
V=0 magnetic solution: x = 5.2858, m = 0.8810
V=0 UHF conductance: 0.0346 (2e^2/h)
dot plus one bath orbital, U = 12 t, two electrons:
  exact <m> = 0.0000, exact <m^2> = 0.9160, UHF m = 0.9428
  exact singlet-triplet gap = 0.6056 t
spin-flip rate W at V=4.5 D: integral 0.0881, level sum 0.0881 D/hbar
  small-bias form of W: 0.0796 D/hbar
  moment relaxation time 1/(2W) = 5.67 hbar/D
conversion for D = 1e-04 hartree:
  window for U=12 D: 9.139 to 17.669 mV
  currents at V=4.5 D: 486.0 and 42.7 nA
all good
```
